# Flat-Island Size of a Compressed Film on Thin Viscous Glass: a numerical check

```python
# Result under test: a compressed elastic film on a thin viscous layer has
# equal lateral-relaxation and wrinkling times at the island width
#   L* = C hf^2 / (hg eps^(3/2)),  C = 3 pi/4 for a plane-strain strip,
#   C = (3 pi/4) sqrt(c) (1+nu)^(-3/2) for a biaxially strained square.
# hf, hg: film and viscous-layer thickness; eps: compressive misfit strain;
# M: plane-strain modulus; eta: viscosity; kappa: 1 uniaxial, 1+nu biaxial;
# c: slowest breathing relaxation rate of a square relative to a strip.
# Units inside: nm, s, GPa (so GPa nm = N/m, and viscosity is in GPa s).
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
import scipy.sparse as sp
from scipy.sparse.linalg import splu


def stokes_film_modes(k, hf, hg, eps, M, kappa, eta):
    """Rates and (w, u) vectors: full Stokes layer under a thin
    bending + stretching film, coupled to the layer at its mid-plane.
    Deflection w cos(kx), in-plane displacement u sin(kx), rigid floor."""
    y = k * hg
    S, C = np.sinh(y), np.cosh(y)
    # vertical velocity f and scaled derivatives for two no-slip solutions
    f0 = np.array([S - y * C, y * S])
    f1 = np.array([-y * S, S + y * C])
    f2 = np.array([-S - y * C, 2 * C + y * S])
    f3 = np.array([-2 * C - y * S, 3 * S + y * C])
    velocity = np.array([f0, -f1])
    traction = eta * k * np.array([f3 - 3 * f1, f2 + f0])
    bend = M * hf**3 / 12
    force = kappa * M * eps * hf
    stiffness = np.diag([bend * k**4 - force * k**2, M * hf * k**2])
    rates, vecs = np.linalg.eig(velocity @ np.linalg.solve(traction, stiffness))
    return rates.real, vecs.real


def stokes_peak_growth(*film):
    hf = film[0]
    logs = np.log(np.geomspace(0.02, 1.0, 60) / hf)

    def negative_growth(logk):
        return -stokes_film_modes(np.exp(logk), *film)[0].max()
    i = int(np.argmin([negative_growth(v) for v in logs]))
    best = minimize_scalar(negative_growth, bounds=(logs[i - 1], logs[i + 1]),
                           method="bounded", options={"xatol": 1e-7})
    return -best.fun, np.exp(best.x)


def stokes_equal_time_width(*film):
    growth = stokes_peak_growth(*film)[0]

    def mismatch(logL):
        decay = -stokes_film_modes(np.pi / np.exp(logL), *film)[0].min()
        return np.log(decay / growth)
    return np.exp(brentq(mismatch, np.log(1e3), np.log(1e8)))


def square_modes(m, Q11, Q12, Q66, sign=1):
    """Ritz relaxation modes of a traction-free square, uy(x,y)=sign*ux(y,x).
    Returns rates relative to a strip, central-strain weights, participation."""
    pts, wts = leg.leggauss(2 * m + 4)
    X, Y = np.meshgrid(pts, pts, indexing="ij")
    X, Y, W = X.ravel(), Y.ravel(), np.outer(wts, wts).ravel()

    def P(n, z, d=0):
        coef = np.zeros(n + 1)
        coef[n] = 1
        return leg.legval(z, leg.legder(coef, d) if d else coef)
    pairs = [(i, j) for i in range(1, 2 * m, 2) for j in range(0, 2 * m, 2)]
    ux = np.array([P(i, X) * P(j, Y) for i, j in pairs])
    uy = sign * np.array([P(i, Y) * P(j, X) for i, j in pairs])
    exx = np.array([P(i, X, 1) * P(j, Y) for i, j in pairs])
    eyy = sign * np.array([P(i, Y, 1) * P(j, X) for i, j in pairs])
    shear = np.array([P(i, X) * P(j, Y, 1) for i, j in pairs])
    shear = shear + sign * np.array([P(i, Y) * P(j, X, 1) for i, j in pairs])
    K = Q11 * ((exx * W) @ exx.T + (eyy * W) @ eyy.T)
    K += Q12 * ((exx * W) @ eyy.T + (eyy * W) @ exx.T)
    K += Q66 * (shear * W) @ shear.T
    drag = (ux * W) @ ux.T + (uy * W) @ uy.T
    lam, phi = eigh(K, drag)
    start = np.zeros(len(pairs))
    start[pairs.index((1, 0))] = 1.0          # uniform strain, u = (x, y)
    amp = phi.T @ drag @ start
    centre = np.array([P(i, 0.0, 1) * P(j, 0.0) for i, j in pairs]) @ phi
    return (4 * lam / (np.pi**2 * Q11), amp * centre,
            amp**2 / (start @ drag @ start))


def gain_factor(weights, ratios):
    """J = max_T E^3/T^2, with E the time integral of the central strain."""
    T = np.linspace(0.01, 4, 4000)
    E = (1 - np.exp(-np.outer(T, ratios))) @ (weights / ratios)
    i = int(np.argmax(E**3 / T**2))
    return E[i]**3 / T[i]**2, T[i], E[i] / T[i]


# ---- inputs: rough values for SiGe (about 30 % Ge) on softened glass ----
hf, hg, eps = 30.0, 40.0, 0.012
young, nu, eta = 125.0, 0.28, 10.0
M, kappa = young / (1 - nu**2), 1 + nu
scale = hf**2 / (hg * eps**1.5)

# ---- scaling law and prefactor against a Stokes layer, same thin film ----
base = dict(hf=30.0, hg=5.0, eps=0.002, M=M, kappa=1.0, eta=eta)


def width(**change):
    return stokes_equal_time_width(*{**base, **change}.values())


L_base = width()
prefactor = L_base * base["hg"] * base["eps"]**1.5 / base["hf"]**2
exponents = [np.log(width(**{n: 1.2 * base[n]}) / L_base) / np.log(1.2)
             for n in ("hf", "hg", "eps")]
assert np.allclose(exponents, [2, -1, -1.5], atol=0.01)
assert abs(prefactor / (3 * np.pi / 4) - 1) < 0.005
assert abs(width(M=3 * M, eta=7 * eta) / L_base - 1) < 1e-4

# ---- example: times, wavelength, cutoff ----
film = (hf, hg, eps, M, kappa, eta)
force = kappa * M * eps * hf
bend = M * hf**3 / 12
k_m = np.sqrt(8 * kappa * eps) / hf
tau_W = 9 * eta * hf**3 / (16 * M * (kappa * eps)**3 * hg**3)
k_cut = np.sqrt(12 * kappa * eps) / hf
assert stokes_film_modes(0.99 * k_cut, *film)[0].max() > 0
assert stokes_film_modes(1.01 * k_cut, *film)[0].max() < 0
# no threshold for an unbounded film: tiny strain still grows at long waves
weak = (hf, hg, 1e-5, M, kappa, eta)
assert stokes_film_modes(1e-4, *weak)[0].max() > 0
growth_stokes, k_stokes = stokes_peak_growth(*film)
assert abs(growth_stokes * tau_W - 1) < 0.1 and abs(k_stokes / k_m - 1) < 0.05

# ---- square island ----
G_iso = young / (2 * (1 + nu))
rates, weights, part = square_modes(8, M, nu * M, G_iso)
c_sq = rates[0]
c_shift = abs(square_modes(6, M, nu * M, G_iso)[0][0] - c_sq)
assert c_shift < 1e-3 and part[0] > 0.8
assert abs(weights.sum() - 1) < 1e-6
lame = square_modes(8, M, nu * M, G_iso, sign=-1)[0]
assert np.min(abs(lame - (1 - nu))) < 1e-6       # analytic Lame mode
strip_like = square_modes(8, M, 0.0, 0.0)[0]
assert np.min(abs(strip_like - 1)) < 1e-6        # decoupled strip limit
C_sq = 0.75 * np.pi * np.sqrt(c_sq) * kappa**-1.5
L_strip, L_sq = 0.75 * np.pi * scale, C_sq * scale
tau_R = eta * L_sq**2 / (c_sq * np.pi**2 * M * hf * hg)
eps_c = np.pi**2 * hf**2 / (3 * kappa * L_sq**2)

# ---- growth while the strain relaxes ----
odd = 2 * np.arange(400) + 1.0
J_strip, T_strip, q2_strip = gain_factor(
    4 / np.pi * (-1.0)**np.arange(400) / odd, odd**2)
J_sq, T_sq, q2_sq = gain_factor(weights, rates / c_sq)
gain = 10.0
L10_strip = L_strip * np.sqrt(np.log(gain) / J_strip)
L10_sq = L_sq * np.sqrt(np.log(gain) / J_sq)


def simulate_strip(L, k, duration, steps=200):
    """Whole strip, uniaxial misfit: stress diffuses in from free edges while
    the deflection, held at zero at the edges, evolves; returns the central
    amplification."""
    n = int(16 * L * k / (2 * np.pi)) // 2 * 2 + 1
    dx, dt = L / (n + 1), duration / steps
    grad = sp.diags([np.ones(n), -np.ones(n)], [0, -1], shape=(n + 1, n)) / dx
    lap = -(grad.T @ grad)
    main = -2 * np.ones(n + 1)
    main[[0, -1]] = -3                            # stress-free edges
    side = np.ones(n)
    diff = sp.diags([side, main, side], [-1, 0, 1]) * (M * hf * hg / eta / dx**2)
    strain_step = splu((sp.identity(n + 1) - dt / 2 * diff).tocsc())
    strain = eps * np.ones(n + 1)
    x = -L / 2 + dx * np.arange(1, n + 1)
    w = np.cos(k * x) * np.cos(np.pi * x / L)
    bending = bend * (lap @ lap)
    one = sp.identity(n)
    for _ in range(steps):
        strain = strain_step.solve(strain)        # value at mid-step
        load = -(grad.T @ sp.diags(M * hf * strain) @ grad)
        A = hg**3 / (12 * eta) * (lap @ (bending + load))
        w = splu((one - dt / 2 * A).tocsc()).solve(w + dt / 2 * (A @ w))
        strain = strain_step.solve(strain)
    return w[n // 2]


k_best = np.sqrt(q2_strip * 8 * eps) / hf
tau_R10 = eta * L10_strip**2 / (np.pi**2 * M * hf * hg)
gain_sim = simulate_strip(L10_strip, k_best, T_strip * tau_R10)
assert abs(np.log(gain_sim) / np.log(gain) - 1) < 0.05

# ---- some neglected effects, sized for the example ----
# Not included: transverse shear of the film, and the offset of its underside
# from the mid-plane; each changes L* by a few per cent.
L_factor_stokes = 1 / np.sqrt(growth_stokes * tau_W)
C44 = 76.0                                        # GPa, rough, cubic film
c_cubic = square_modes(8, M, nu * M, C44)[0][0]
surface = 1.0                                     # N/m, rough
L_factor_surface = (1 - surface / force)**-1.5
d_alpha, d_temp = 0.6e-6, 775.0                   # 1/K and K, rough
L_factor_thermal = (1 + d_alpha * d_temp / eps)**-1.5
G_glass = 30.0                                    # GPa, rough
hamaker = 0.1                                     # GPa nm^3 = 1e-19 J, rough
vdw_ratio = hamaker / (2 * np.pi * hg**4) / (force**2 / (4 * bend))
rate2, vec2 = stokes_film_modes(np.pi / L_sq, *film)
v = vec2[:, np.argmin(rate2)]
thin_ratio = v[0] / (v[1] * np.pi / L_sq * hg)    # deflection/(strain*hg)
assert abs(thin_ratio + 0.5) < 0.01
hg_thick = 200.0
thick = (hf, hg_thick, eps, M, kappa, eta)
tau_W_thick = tau_W * (hg / hg_thick)**3
slow_thick = 1 / (stokes_peak_growth(*thick)[0] * tau_W_thick)
L_thick = L_sq * hg / hg_thick

print(f"film thickness hf = {hf:.0f} nm, glass thickness hg = {hg:.0f} nm")
print(f"misfit strain = {100*eps:.2f} %, Young modulus = {young:.0f} GPa")
print(f"Poisson ratio = {nu:.2f}, viscosity = {eta*1e9:.1e} Pa s")
print(f"plane-strain modulus M = {M:.1f} GPa")
print(f"biaxial film force N = {force:.1f} N/m")
print("Stokes exponents of hf, hg, eps:", *[f"{e:.4f}" for e in exponents])
print(f"Stokes prefactor {prefactor:.4f}, 3 pi/4 = {0.75*np.pi:.4f}")
print(f"bare scale hf^2/(hg eps^1.5) = {scale/1e3:.2f} um")
print(f"strip (uniaxial misfit) L* = {L_strip/1e3:.1f} um")
print(f"square eigenvalue ratio c = {c_sq:.4f} (1)")
print(f"shift of c from smaller Ritz basis = {c_shift:.1e} (1)")
print(f"participation of slowest square mode = {part[0]:.3f} (1)")
print(f"square prefactor C = {C_sq:.3f} (1)")
print(f"square (biaxial misfit) L* = {L_sq/1e3:.1f} um")
print(f"wrinkling time = {tau_W:.0f} s, relaxation time at L* = {tau_R:.0f} s")
print(f"fastest wavelength = {2*np.pi/k_m:.0f} nm")
print(f"k_m hg = {k_m*hg:.3f}, L*/wavelength = {L_sq*k_m/(2*np.pi):.1f}")
print(f"strain scale for one full wave in L* = {100*eps_c:.2e} %")
print(f"misfit strain / one-wave strain scale = {eps/eps_c:.0f}")
print(f"J strip = {J_strip:.4f} at T = {T_strip:.3f}, q^2 = {q2_strip:.3f}")
print(f"J square = {J_sq:.4f} at T = {T_sq:.3f}, q^2 = {q2_sq:.3f}")
print(f"largest gain of a square at L* = {np.exp(J_sq):.2f} (1)")
print(f"strip width for gain {gain:.0f} = {L10_strip/1e3:.1f} um")
print(f"simulated gain of that strip = {gain_sim:.2f} (1)")
print(f"square width for gain {gain:.0f} = {L10_sq/1e3:.1f} um")
print("Some neglected effects (factor on square L* unless stated):")
print(f"  finite glass thickness (Stokes): {L_factor_stokes:.3f}")
print(f"  cubic shear, edges along cube axes, C44 = {C44:.0f} GPa: {np.sqrt(c_cubic/c_sq):.3f}")
print(f"  surface tension {surface:.1f} N/m: {L_factor_surface:.3f}")
print(f"  thermal mismatch {d_alpha:.1e} /K over {d_temp:.0f} K: "
      f"{L_factor_thermal:.3f}")
print(f"  glass Maxwell time (G = {G_glass:.0f} GPa) = {eta/G_glass:.2f} s")
print(f"  van der Waals/buckling stiffness = {vdw_ratio:.1e} (1)")
print(f"  glass thinning under relaxed strip (uniaxial misfit) = {-thin_ratio*eps*hg:.2f} nm")
print(f"Same thin-film model on {hg_thick:.0f} nm glass: k_m hg = {k_m*hg_thick:.2f}")
print(f"  lubrication overstates growth by factor {slow_thick:.2f}")
print(f"  square L*: lubrication {L_thick/1e3:.2f} um, "
      f"Stokes {L_thick*np.sqrt(slow_thick)/1e3:.2f} um")
print("success")
```

Running it gives:

```
film thickness hf = 30 nm, glass thickness hg = 40 nm
misfit strain = 1.20 %, Young modulus = 125 GPa
Poisson ratio = 0.28, viscosity = 1.0e+10 Pa s
plane-strain modulus M = 135.6 GPa
biaxial film force N = 62.5 N/m
Stokes exponents of hf, hg, eps: 1.9999 -0.9999 -1.5000
Stokes prefactor 2.3563, 3 pi/4 = 2.3562
bare scale hf^2/(hg eps^1.5) = 17.12 um
strip (uniaxial misfit) L* = 40.3 um
square eigenvalue ratio c = 1.1970 (1)
shift of c from smaller Ritz basis = 3.7e-09 (1)
participation of slowest square mode = 0.965 (1)
square prefactor C = 1.780 (1)
square (biaxial misfit) L* = 30.5 um
wrinkling time = 4828 s, relaxation time at L* = 4828 s
fastest wavelength = 538 nm
k_m hg = 0.467, L*/wavelength = 56.7
strain scale for one full wave in L* = 2.49e-04 %
misfit strain / one-wave strain scale = 4816
J strip = 0.4538 at T = 0.860, q^2 = 0.808
J square = 0.4758 at T = 0.861, q^2 = 0.821
largest gain of a square at L* = 1.61 (1)
strip width for gain 10 = 90.8 um
simulated gain of that strip = 9.98 (1)
square width for gain 10 = 67.0 um
Some neglected effects (factor on square L* unless stated):
  finite glass thickness (Stokes): 1.022
  cubic shear, edges along cube axes, C44 = 76 GPa: 1.002
  surface tension 1.0 N/m: 1.024
  thermal mismatch 6.0e-07 /K over 775 K: 0.945
  glass Maxwell time (G = 30 GPa) = 0.33 s
  van der Waals/buckling stiffness = 1.9e-06 (1)
  glass thinning under relaxed strip (uniaxial misfit) = 0.24 nm
Same thin-film model on 200 nm glass: k_m hg = 2.34
  lubrication overstates growth by factor 2.73
  square L*: lubrication 6.09 um, Stokes 10.06 um
success
```
